Peak Coverage of an Intact Precursor That Slowly Loses a Ligand

**Problem**

A precursor gas is admitted at constant pressure and temperature to a surface whose adsorption sites are all empty. A molecule first adsorbs intact. Later it loses one ligand, which leaves as gas, while the rest of the molecule stays and keeps the site blocked. Let E, A and B be the fractions of sites that are empty, occupied by an intact molecule, and occupied by a molecule that has lost its ligand. Every site is in one of these states:

E + A + B = 1.

Adsorption fills empty sites at the rate k_a E, and ligand loss converts intact molecules at the rate k_r A. Both rate constants have the unit 1/s. If the molecule has several equivalent ligands, k_r is the total rate constant for losing any one of them first. The sites are equivalent and independent, and an intact molecule does not desorb. The ligand-loss constant is half the adsorption constant:

k_r = k_a/2.

(a) Estimate the largest value of A and the time at which it occurs, without solving the rate equations.

(b) Solve the equations and show that the maximum of A is exactly one half. Find when it occurs and what the other sites hold at that moment.

(c) Compare the estimate with the solution, also for other ratios of the rate constants.

(d) Evaluate the result for a deposition pulse with a bulky yttrium precursor, and find how far several neglected effects move it.

The factor one half relates the rate constants, not the rates at each instant. If the rates themselves were locked together, k_r A = k_a E/2, then A would grow at the net rate k_a E/2. That is half the rate at which empty sites vanish, so A = (1 − E)/2. This approaches one half from below as the surface fills and has no maximum at any finite time. The problem treated here is a different one.

**(a) Estimate by scaling**

The intact coverage changes by gain and loss:

dA/dt = k_a E − k_r A.

It starts at zero and rises, because at first there is nothing to lose. It must fall in the end, because the supply of empty sites runs out. At the maximum, gain equals loss:

k_a E = k_r A, so E = A/2.

Insert this in the site balance:

A/2 + A + B = 1.

Since B cannot be negative, 3A/2 ≤ 1, and therefore A ≤ 2/3. This is a strict upper bound, but it leaves out the sites that have already reacted.

To estimate B, take the time of the maximum to be of the order of the filling time, t ≈ 1/k_a. Let A rise along a straight line to its peak, so that its average up to then is A/2. The amount converted is the loss constant times the average coverage times the duration:

B ≈ k_r (A/2)(1/k_a) = A/4.

The site balance becomes

A/2 + A + A/4 = 7A/4 ≈ 1,

which gives A ≈ 4/7 ≈ 0.57 at t ≈ 1/k_a.

**(b) Exact solution**

The three balances are

dE/dt = −k_a E,

dA/dt = k_a E − k_r A,

dB/dt = k_r A.

Their right-hand sides add to zero, so the total number of sites is conserved. The first equation involves E alone. With E = 1 at t = 0,

E = exp(−k_a t).

The occupied fraction A + B = 1 − exp(−k_a t) is therefore the ordinary Langmuir uptake for irreversible adsorption. Ligand loss does not alter it, because a reacted molecule blocks its site just as an intact one does. A measurement of total occupation alone could not reveal the intermediate in this model.

Now set k_r = k_a/2 in the second equation and move the loss term to the left:

dA/dt + (k_a/2) A = k_a exp(−k_a t).

Multiply by exp(k_a t/2). By the product rule the left side becomes a single derivative:

d/dt [A exp(k_a t/2)] = k_a exp(−k_a t/2).

Integrate from 0 to t with A(0) = 0. The integral of the right side is 2[1 − exp(−k_a t/2)], so

A exp(k_a t/2) = 2[1 − exp(−k_a t/2)].

Dividing by exp(k_a t/2) gives

A = 2[exp(−k_a t/2) − exp(−k_a t)].

Define x = exp(−k_a t/2), which falls steadily from 1 towards 0 as time passes. Then exp(−k_a t) = x², and

A = 2x − 2x².

Complete the square. Since 2(x − 1/2)² = 2x² − 2x + 1/2,

A = 1/2 − 2(x − 1/2)².

The squared term cannot be negative, so A never exceeds one half. It equals one half when x = 1/2, and x passes through that value once. Before then A rises, and afterwards it falls. The maximum is therefore single and exactly one half. Its time t* follows from exp(−k_a t*/2) = 1/2:

t* = 2 ln 2 / k_a ≈ 1.386/k_a.

The other fractions follow from E = x² and B = 1 − E − A:

B = 1 − x² − 2x + 2x² = (1 − x)².

At x = 1/2 both equal 1/4. This agrees with the balance condition E = A/2 found in part (a). At the peak of the intact species, a quarter of the sites are still empty, so the peak does not mark saturation.

If the gas is removed at t*, adsorption stops and A decays as exp(−k_r t). Its half-life is

ln 2/k_r = 2 ln 2/k_a = t*.

A purge as long as the exposure thus lowers A from 1/2 to 1/4. The empty quarter stays empty.

**(c) Comparison, and other ratios**

The estimated maximum, 4/7, is 14% above the exact value. The estimated time, 1/k_a, is 28% below the exact time. The discrepancy in coverage comes from B, which was put at A/4 but is really A/2 at the peak. This missing factor of 2 has two parts.

The first is the duration, which is longer than assumed by the factor 2 ln 2 ≈ 1.386. The second is the average of A. From dB/dt = k_r A, the integral of A up to t* is B/k_r = (1/4)/(k_a/2) = 1/(2k_a). Division by t* gives the average 1/(4 ln 2) ≈ 0.36, whereas a straight rise to one half would give 0.25. The ratio of these averages is 1/ln 2 ≈ 1.443. The product of the two factors is (2 ln 2)(1/ln 2) = 2, which accounts for the whole discrepancy in B.

To see what is special about the ratio one half, let r = k_r/k_a and τ = k_a t. The same integrating-factor method, now with exp(rτ), gives for r ≠ 1

d/dτ [A exp(rτ)] = exp[−(1 − r)τ],

A = [exp(−rτ) − exp(−τ)]/(1 − r).

Setting the derivative of A to zero gives r exp(−rτ) = exp(−τ), or exp[(1 − r)τ] = 1/r. Hence

τ* = ln(1/r)/(1 − r), and E* = exp(−τ*) = r^(1/(1−r)).

At the maximum, gain equals loss, so A_max = E*/r. Subtracting 1 from the exponent gives

A_max = r^(r/(1−r)).

For r = 1/2 the exponent is 1, and A_max = 1/2. For r = 1 the balance gives A = τ exp(−τ), whose maximum is 1/e ≈ 0.368 at τ = 1.

No other ratio gives one half. To show this, differentiate ln A_max = r ln r/(1 − r):

d(ln A_max)/dr = [(ln r + 1)(1 − r) + r ln r]/(1 − r)² = (ln r + 1 − r)/(1 − r)².

The function ln r + 1 − r has derivative 1/r − 1, so it rises up to r = 1, where it is zero, and falls afterwards. It is negative everywhere else. The peak therefore falls steadily as r increases and passes through one half once.

The scaling argument can be repeated for any r. The balance gives E = rA, the straight-line rise gives B ≈ rA/2, and the estimate is

A_max ≈ 1/(1 + 3r/2).

For r = 0.1 this gives 0.87 against the exact 0.774. For r = 5 it gives 0.118 against 0.134. The two limits show why the sign of the error changes.

When r is small, the exact formula gives A_max ≈ 1 − r ln(1/r), while the estimate gives 1 − 3r/2. The peak is late, at t* ≈ ln(1/r)/k_a, because the supply from empty sites must shrink to the small loss rate. The assumed time 1/k_a is then too short, and B is underestimated.

When r is large, the exact maximum approaches 1/r, while the estimate approaches 2/(3r). Here the peak comes early, at t* ≈ ln r/(r k_a), when most sites are still empty. The assumed time is too long, and B is overestimated. The time alone does not fix where the sign changes. The assumed time is exact at r = 1 and too long beyond it, but A rises faster than a straight line, so B is still underestimated up to r = 2. There the estimate and the exact maximum both equal 1/4.

**(d) A deposition pulse**

Consider tris(methylcyclopentadienyl)yttrium, a precursor used to deposit yttrium oxide. Take 520 K and a precursor pressure p = 10 mTorr as rough process values. For the bulky intact molecule, take a site density N = 1.5 per nm², also a rough figure. The sticking probability on an empty site, s = 0.001, is a chosen model parameter.

Kinetic theory gives the number of molecules striking unit area per unit time. The gas density is p/(k_B T), and the Maxwell distribution gives an average inward velocity component, counting outward-moving molecules as zero, of √(k_B T/(2πm)). Their product is

J = p/√(2π m k_B T).

With a molar mass of 326.3 g/mol, J = 8528 per nm² per s. An empty site receives J/N molecules per second and keeps the fraction s:

k_a = sJ/N = 0.001 × 8528/1.5 = 5.685 1/s.

The premise of the problem then sets k_r = 2.843 1/s. This ratio is imposed and is not a known property of the molecule. The peak occurs at

t* = 1.386/5.685 s ≈ 0.244 s = 244 ms,

where the scaling estimate would give 176 ms. The density of intact molecules at the peak is 0.5 × 1.5 = 0.75 per nm². The fractions develop as follows:

- At 122 ms: E = 0.500, A = 0.414, B = 0.086.
- At 244 ms: E = 0.250, A = 0.500, B = 0.250.
- At 488 ms: E = 0.062, A = 0.375, B = 0.563.
- At 975 ms: E = 0.004, A = 0.117, B = 0.879.

The maximum is broad. The condition A ≥ 0.45 means 2(x − 1/2)² ≤ 0.05, or |x − 1/2| ≤ √0.025 ≈ 0.158. In time this is the interval from 147 to 378 ms. A pulse of about one second would nearly fill the surface, but most of the adsorbed molecules would by then have lost a ligand.

Pressure changes the height of the peak as well as its time. At fixed temperature, sticking probability and k_r, doubling the pressure doubles k_a and lowers r to 0.25, so the maximum rises to 0.63. Halving the pressure gives r = 1 and a maximum of 0.37.

One assumption that can fail in a real process is that the intact molecule never desorbs. Let desorption add a loss k_d A and return the site to the empty state. Numerical integration of the changed balances gives a maximum of 0.498 for k_d = 0.01 k_a, 0.478 for k_d = 0.1 k_a and 0.342 for k_d = k_a. To see what binding this requires, write k_d = ν exp(−W/(k_B T)), where W is the desorption energy and ν an attempt frequency. Then

W = k_B T ln(ν/k_d).

Keeping k_d at 0.01 k_a requires W ≈ 1.47 eV for an assumed ν = 10¹³ 1/s, and 1.68 eV if ν is a hundred times larger. For a large molecule, which gains translational and rotational freedom on leaving the surface, ν may be larger still, and each further factor of ten adds 0.10 eV. With W = 1.0 eV and the smaller ν, k_d is about 2000 1/s and the maximum falls to about 0.003. A weakly held precursor would thus have almost no intact population at this small sticking probability. The conclusion depends on s: with the same W, ν and k_r, the maximum is about 0.22 for s = 0.1 and 0.73 for s = 1. Whether this yttrium molecule is held strongly enough on a given oxide surface is not settled by the model.

Temperature also matters. If the total ligand-loss constant has the same attempt frequency, ν = 10¹³ 1/s, the imposed k_r corresponds to a barrier of 1.29 eV. Warming the surface and gas to 530 K, at fixed pressure and sticking probability, raises r from 0.5 to 0.87 and lowers the maximum to 0.39. For these parameters, a coverage of one half requires temperature control much better than 10 K.

Two further effects, a 50 ms rise of the pressure and the release of one third of a site, move the maximum less than this warming does. If the precursor pressure rises as 1 − exp(−t/t_f) with t_f = 50 ms, integration gives a maximum of 0.491 at 296 ms. The early part of the pulse supplies fewer molecules, so the peak is delayed and slightly reduced.

The loss of a bulky ligand may also free some room. Suppose that one third of the site area is released when one of the three ligands leaves, and that this area is at once available for adsorption. The empty fraction is then 1 − A − 2B/3, and the maximum becomes about 0.53, at about 278 ms. A larger release matters more: with nine tenths of the site freed, the maximum is 0.62. The real process probably frees more room than one third. One yttrium atom per site at N = 1.5 per nm² corresponds to about 0.056 nm of Y₂O₃ per cycle at bulk density, roughly half the growth reported for this precursor with water, so the numbers above illustrate the model rather than predict the real surface.

In the extreme case where the reacted molecule frees its whole site, E = 1 − A and

dA/dt = k_a(1 − A) − k_r A.

With k_r = k_a/2, A then rises steadily towards k_a/(k_a + k_r) = 2/3, the upper bound of part (a), and has no maximum at finite time. The value one half therefore depends on continued site blocking as well as on the ratio of the rate constants.
